# Left Null Space of CF4 Dissociation: Atom Conservation: a program that tests the result

```python
"""
Result under test: for CF4 -> CF3 -> CF2 -> CF (one F released per step) and
2F -> F2, the left null space of the stoichiometric matrix S has dimension two
and is spanned by the carbon and fluorine atom counts of the species.
S[i, j] = net change of species i in reaction j; a row vector l with l S = 0
gives a conserved sum l.n, where n holds the number densities (cm^-3).
The kinetic model is written species by species and never uses S.
"""
import re
from fractions import Fraction
from itertools import product
from math import lcm, pi, sqrt
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm

SPECIES = ["CF4", "CF3", "CF2", "CF", "F", "F2"]
STEPS = ["CF4 > CF3 + F", "CF3 > CF2 + F", "CF2 > CF + F"]
REACTIONS = STEPS + ["F + F > F2"]


def stoichiometry(species, reactions):
    matrix = [[0] * len(reactions) for _ in species]
    for j, reaction in enumerate(reactions):
        for side, sign in zip(reaction.split(">"), (-1, 1)):
            for name in side.split("+"):
                if name.strip():
                    matrix[species.index(name.strip())][j] += sign
    return matrix


def atom_counts(species):
    """Rows: carbon and fluorine atoms, read from the chemical formulas."""
    counts = [[0] * len(species) for _ in range(2)]
    for i, name in enumerate(species):
        for element, number in re.findall(r"([CF])(\d*)", name):
            counts["CF".index(element)][i] += int(number or 1)
    return counts


def left_null_basis(matrix):
    """Row-reduce [S | I]; return integer left null vectors and the rank."""
    m, r = len(matrix), len(matrix[0])
    rows = [[Fraction(x) for x in row] + [Fraction(int(i == k)) for k in range(m)]
            for i, row in enumerate(matrix)]
    rank = 0
    for col in range(r):
        pivot = next((i for i in range(rank, m) if rows[i][col] != 0), None)
        if pivot is None:
            continue
        rows[rank], rows[pivot] = rows[pivot], rows[rank]
        for i in range(rank + 1, m):
            factor = rows[i][col] / rows[rank][col]
            rows[i] = [x - factor * y for x, y in zip(rows[i], rows[rank])]
        rank += 1
    basis = []
    for row in rows[rank:]:
        vector = row[r:]
        scale = lcm(*[x.denominator for x in vector])
        basis.append([int(x * scale) for x in vector])
    return basis, rank


def same_span(first, second):
    a, b = sp.Matrix(first), sp.Matrix(second)
    return a.rank() == b.rank() == a.col_join(b).rank()


# ---------- exact algebra ----------
S = stoichiometry(SPECIES, REACTIONS)
atoms = atom_counts(SPECIES)
basis, rank = left_null_basis(S)
symbolic = [list(v) for v in sp.Matrix(S).T.nullspace()]
assert rank == sp.Matrix(S).rank() == 4 and len(basis) == 2
assert same_span(basis, symbolic) and same_span(basis, atoms)
B, E = sp.Matrix(basis), sp.Matrix(atoms)
change = E * B.T * (B * B.T).inv()
assert change * B == E and abs(change.det()) == 1

# every small integer invariant must be an integer mix of the atom counts
trial = np.array(list(product(range(5), repeat=6)))
found = trial[np.all(trial @ np.array(S) == 0, axis=1)]
mix = np.linalg.lstsq(np.array(atoms, float).T, found.T.astype(float), rcond=None)[0]
assert len(found) > 3 and np.allclose(mix, np.round(mix), atol=1e-9)
assert np.allclose(np.array(atoms).T @ np.round(mix), found.T)

# changed networks
no_recomb, _ = left_null_basis(stoichiometry(SPECIES, STEPS))
f2_hidden, _ = left_null_basis(stoichiometry(SPECIES[:-1], STEPS + ["F >"]))
film_hidden, _ = left_null_basis(stoichiometry(SPECIES, REACTIONS + ["CF2 >"]))
film_listed, _ = left_null_basis(stoichiometry(
    SPECIES + ["CF2_film"], REACTIONS + ["CF2 > CF2_film"]))
extra = ["CF3 + F > CF4", "CF2 + F > CF3", "F2 > F + F", "CF4 > CF2 + F + F"]
reversible, _ = left_null_basis(stoichiometry(SPECIES, REACTIONS + extra))
assert len(no_recomb) == 3 and same_span(reversible, atoms)
assert same_span(f2_hidden, [atoms[0][:-1]])
assert same_span(film_hidden, [[f - 2 * c for c, f in zip(*atoms)]])
assert same_span(film_listed, atom_counts(SPECIES + ["CF2_film"]))
with_c = SPECIES + ["C"]
basis_c, _ = left_null_basis(stoichiometry(with_c, REACTIONS + ["CF > C + F"]))
BC = sp.Matrix(basis_c)
free_atoms = BC.extract([0, 1], [with_c.index("C"), with_c.index("F")])
assert len(basis_c) == 2 and free_atoms.inv() * BC == sp.Matrix(atom_counts(with_c))

# ---------- chamber: rough typical values ----------
pressure_mtorr, temperature, n_e = 20.0, 400.0, 1e11   # mTorr, K, cm^-3
radius, height, flow_sccm = 15.0, 15.0, 50.0           # cm, cm, sccm
k_diss = np.array([2e-10, 3e-10, 3e-10])               # cm^3/s: CF4, CF3, CF2
gamma_f = 0.02                                        # F wall recombination
stick = {"CF3": 0.01, "CF2": 0.01, "CF": 0.1}
k_cf, k_f2, k_back = 3e-10, 5e-10, 1e-12               # cm^3/s
gamma_si, wafer_radius = 0.05, 10.0                   # -, cm
negative_ratio, k_three = 3.0, 6e-34                  # -, cm^6/s
cross_section = 4e-15                                # cm^2, F on CF4
t_end = 0.020                                         # s

torr = const.atm / 760
n0 = pressure_mtorr * 1e-3 * torr / (const.k * temperature) * 1e-6
volume = pi * radius**2 * height
area_per_volume = 2 / radius + 2 / height
masses = {"F": 18.998, "CF": 31.009, "CF2": 50.007, "CF3": 69.005}


def speed(name):
    """Mean thermal speed in cm/s."""
    return 100 * sqrt(8 * const.k * temperature / (pi * masses[name] * const.atomic_mass))


a, b, c = k_diss * n_e
wall = gamma_f * speed("F") / 4 * area_per_volume
ATOMS = np.array(atoms, float)


def generator(sticking=False, wafer=False, split_cf=False):
    """dn/dt = G n, written out species by species."""
    G = np.zeros((6, 6))
    G[0, 0] = -a
    G[1, 0], G[1, 1] = a, -b
    G[2, 1], G[2, 2] = b, -c
    G[3, 2] = c
    G[4, :] = [a, b, c, 0, -wall, 0]
    G[5, 4] = wall / 2
    if sticking:
        for name, probability in stick.items():
            i = SPECIES.index(name)
            G[i, i] -= probability * speed(name) / 4 * area_per_volume
    if wafer:
        G[4, 4] -= gamma_si * speed("F") / 4 * pi * wafer_radius**2 / volume
    if split_cf:
        G[3, 3] -= k_cf * n_e
        G[4, 3] += k_cf * n_e
    return G


start = np.array([n0, 0, 0, 0, 0, 0])
G0 = generator()
states = {t: expm(G0 * t) @ start for t in (0.0, 0.005, t_end)}
full = ATOMS @ start
for state in states.values():
    assert np.allclose(ATOMS @ state, full, rtol=1e-11)
final = states[t_end]
assert final.sum() > 1.05 * n0          # particle number is not conserved

# invariants found from the trajectory alone
path = np.array([expm(G0 * t) @ start - start for t in np.linspace(0.001, 0.1, 60)]).T / n0
U, sing, _ = np.linalg.svd(path, full_matrices=False)
ratio = sing / sing[0]
assert ratio[3] > 1e-6 and ratio[4] < 1e-11
assert np.max(np.abs(ATOMS @ U[:, :4])) < 1e-8


def missing(**options):
    """Percent of carbon and fluorine absent from the listed gas species."""
    return 100 * (1 - ATOMS @ (expm(generator(**options) * t_end) @ start) / full)


lost_stick, lost_wafer, lost_split = (missing(sticking=True), missing(wafer=True),
                                      missing(split_cf=True))
assert lost_stick.min() > 0.01
assert abs(lost_wafer[0]) < 1e-8 and lost_wafer[1] > 0.01
assert lost_split[0] > 0.01 and abs(lost_split[1]) < 1e-8


def with_reverse(t, n):
    dn = G0 @ n
    join, split = k_back * n[1] * n[4], k_f2 * n_e * n[5]
    dn[0] += join
    dn[1] -= join
    dn[4] += 2 * split - join
    dn[5] -= split
    return dn


feed_rate = flow_sccm / 60 * const.atm * 1e-6 / (const.k * 273.15) / volume
residence = n0 / feed_rate


def throttled(t, n):
    """CF4 feed and one pumping frequency that holds the pressure constant."""
    dn = G0 @ n
    pump = (feed_rate + dn.sum()) / n.sum()
    dn = dn - pump * n
    dn[0] += feed_rate
    return dn


settings = dict(rtol=1e-9, atol=1e3, method="RK45")
reverse_end = solve_ivp(with_reverse, (0, t_end), start, **settings).y[:, -1]
assert np.allclose(ATOMS @ reverse_end, full, rtol=1e-9)
assert abs(reverse_end[0] / final[0] - 1) > 1e-3
flow_end = solve_ivp(throttled, (0, t_end), start, **settings).y[:, -1]
flow_carbon, flow_fluorine = ATOMS @ flow_end
assert abs(flow_end.sum() / n0 - 1) < 1e-8
assert abs(flow_fluorine - 4 * flow_carbon) / full[1] < 1e-8
assert flow_carbon < 0.99 * n0

mean_free_path = 1 / (n0 * cross_section)
diffusion = mean_free_path * speed("F") / 3
diffusion_time = 1 / (diffusion * ((pi / height)**2 + (2.405 / radius)**2))
three_body = 2 * k_three * final.sum() * final[4] / wall
ion_carbon = 100 * (1 + negative_ratio) * n_e / n0
ion_fluorine = 100 * (3 * (1 + negative_ratio) + negative_ratio) * n_e / (4 * n0)

# ---------- output ----------
print("species order:", " ".join(SPECIES))
for name, row in zip(SPECIES, S):
    print(f"S row {name}: {row}")
print("rank of S:", rank, " left nullity:", len(basis))
print("elimination basis:", basis[0], basis[1])
print("carbon row:", atoms[0], " fluorine row:", atoms[1])
print("change of basis:", change.tolist(), " det:", change.det())
print("integer invariants with entries 0-4 (with zero):", len(found))
print("nullity without recombination:", len(no_recomb))
print("F lost, F2 unlisted, basis:", f2_hidden)
print("CF2 lost to unlisted film, basis:", film_hidden)
print("nullity with film listed:", len(film_listed))
print("nullity with reverse and two-F steps:", len(reversible))
print("nullity with CF > C + F and C listed:", len(basis_c))
print(f"pressure {pressure_mtorr:.0f} mTorr, gas {temperature:.0f} K, n_e {n_e:.0e} cm^-3")
print(f"radius {radius:.0f} cm, height {height:.0f} cm, volume {volume:.0f} cm^3")
print("k(CF4,CF3,CF2):", " ".join(f"{k:.0e}" for k in k_diss), "cm^3/s")
print(f"dissociation frequencies: {a:.0f} {b:.0f} {c:.0f} s^-1")
print(f"F: wall probability {gamma_f}, speed {speed('F'):.3e} cm/s, loss {wall:.1f} s^-1")
print(f"initial CF4 density: {n0:.4e} cm^-3")
print("densities and tallies below in 1e14 cm^-3")
for t, n in states.items():
    values = " ".join(f"{s}={x / 1e14:.4f}" for s, x in zip(SPECIES, n))
    C_sum, F_sum = ATOMS @ n / 1e14
    print(f"t={1e3 * t:.0f} ms: {values}; C={C_sum:.4f} F={F_sum:.4f}")
print(f"closed-volume pressure at 20 ms: {pressure_mtorr * final.sum() / n0:.2f} mTorr")
print(f"fluorine held in F2 at 20 ms: {100 * 2 * final[5] / full[1]:.2f} %")
print("trajectory singular values 1-4, relative:", " ".join(f"{x:.2e}" for x in ratio[:4]))
print("trajectory singular values below 1e-11:", int(np.sum(ratio < 1e-11)))
print("neglected effects at 20 ms (rough inputs):")
print("sticking CF3, CF2, CF:", *stick.values())
print(f"  missing C {lost_stick[0]:.2f} %, F {lost_stick[1]:.2f} %")
print(f"Si wafer, radius {wafer_radius:.0f} cm, F probability {gamma_si}")
print(f"  missing F {lost_wafer[1]:.2f} %")
print(f"CF > C + F, k {k_cf:.0e} cm^3/s, C unlisted: missing C {lost_split[0]:.2f} %")
print(f"held in gas-phase ions, negative/electron ratio {negative_ratio:.0f}: C {ion_carbon:.3f} %, F {ion_fluorine:.3f} %")
print(f"CF4 feed {flow_sccm:.0f} sccm, residence time {1e3 * residence:.0f} ms")
print(f"  constant pressure: C tally down {100 * (1 - flow_carbon / n0):.2f} %")
print(f"  constant pressure: F/C ratio {flow_fluorine / flow_carbon:.6f}")
print(f"F diffusion time {1e3 * diffusion_time:.2f} ms, wall time {1e3 / wall:.2f} ms")
print(f"three-body k {k_three:.0e} cm^6/s: gas/wall F loss {three_body:.1e}")
print(f"CF3+F k {k_back:.0e}, F2 dissociation k {k_f2:.0e} cm^3/s")
print(f"  CF4 {final[0] / 1e14:.4f} -> {reverse_end[0] / 1e14:.4f}, "
      f"F {final[4] / 1e14:.4f} -> {reverse_end[4] / 1e14:.4f} (1e14 cm^-3)")
print("all good")
```

It prints:

```
species order: CF4 CF3 CF2 CF F F2
S row CF4: [-1, 0, 0, 0]
S row CF3: [1, -1, 0, 0]
S row CF2: [0, 1, -1, 0]
S row CF: [0, 0, 1, 0]
S row F: [1, 1, 1, -2]
S row F2: [0, 0, 0, 1]
rank of S: 4  left nullity: 2
elimination basis: [1, 1, 1, 1, 0, 0] [3, 2, 1, 0, 1, 2]
carbon row: [1, 1, 1, 1, 0, 0]  fluorine row: [4, 3, 2, 1, 1, 2]
change of basis: [[1, 0], [1, 1]]  det: 1
integer invariants with entries 0-4 (with zero): 7
nullity without recombination: 3
F lost, F2 unlisted, basis: [[1, 1, 1, 1, 0]]
CF2 lost to unlisted film, basis: [[2, 1, 0, -1, 1, 2]]
nullity with film listed: 2
nullity with reverse and two-F steps: 2
nullity with CF > C + F and C listed: 2
pressure 20 mTorr, gas 400 K, n_e 1e+11 cm^-3
radius 15 cm, height 15 cm, volume 10603 cm^3
k(CF4,CF3,CF2): 2e-10 3e-10 3e-10 cm^3/s
dissociation frequencies: 20 30 30 s^-1
F: wall probability 0.02, speed 6.677e+04 cm/s, loss 89.0 s^-1
initial CF4 density: 4.8282e+14 cm^-3
densities and tallies below in 1e14 cm^-3
t=0 ms: CF4=4.8282 CF3=0.0000 CF2=0.0000 CF=0.0000 F=0.0000 F2=0.0000; C=4.8282 F=19.3130
t=5 ms: CF4=4.3688 CF3=0.4261 CF2=0.0317 CF=0.0016 F=0.3997 F2=0.0474; C=4.8282 F=19.3130
t=20 ms: CF4=3.2365 CF3=1.1733 CF2=0.3403 CF=0.0782 F=0.9927 F2=0.5478; C=4.8282 F=19.3130
closed-volume pressure at 20 ms: 26.38 mTorr
fluorine held in F2 at 20 ms: 5.67 %
trajectory singular values 1-4, relative: 1.00e+00 1.96e-01 2.60e-02 3.14e-03
trajectory singular values below 1e-11: 2
neglected effects at 20 ms (rough inputs):
sticking CF3, CF2, CF: 0.01 0.01 0.1
  missing C 7.95 %, F 5.21 %
Si wafer, radius 10 cm, F probability 0.05
  missing F 1.40 %
CF > C + F, k 3e-10 cm^3/s, C unlisted: missing C 0.23 %
held in gas-phase ions, negative/electron ratio 3: C 0.083 %, F 0.078 %
CF4 feed 50 sccm, residence time 229 ms
  constant pressure: C tally down 23.29 %
  constant pressure: F/C ratio 4.000000
F diffusion time 1.25 ms, wall time 11.23 ms
three-body k 6e-34 cm^6/s: gas/wall F loss 8.5e-07
CF3+F k 1e-12, F2 dissociation k 5e-10 cm^3/s
  CF4 3.2365 -> 3.7937, F 0.9927 -> 0.7694 (1e14 cm^-3)
all good
```
